**Two stationary radii of one copper droplet in a closed cavity**

For $N$ atoms in a closed isothermal box, with $n$ of them in one liquid cluster of radius $r$, stationary sizes obey $N-n=N_s e^{R/r}$. Here $N_s$ is the number of vapour atoms at saturation and $R=2\gamma v/k_BT$, with surface tension $\gamma$ and atomic volume $v$. The program scans canonical free energies over all integer sizes and asserts that, in three boxes, there is no stationary cluster 2% below the predicted threshold and one maximum followed by one minimum 2% above it. It also asserts the curvatures by finite differences, the size fluctuation by explicit sums, and the return to the larger radius by integrating the growth equation. With the vapour pressure held fixed, the same large cluster is asserted to be a maximum, and two nearly equal clusters in the closed box, started 2% in atom number to either side of equality, are asserted to coarsen into one. For 5000 copper atoms at 1500 K in a cube of edge 2000 nm, the output gives an unstable radius of 0.732 nm and a stable one of 2.324 nm. These digits belong to the rough inputs, which include a saturation pressure of 0.01 Torr. At 0.006 Torr, closer to a standard fit for liquid copper, the radii would be about 0.59 and 2.41 nm. Further lines show how rough estimates of neglected effects, such as wall adsorption and a 10 K temperature error, shift these radii.

## Numerical check

```python
"""
One liquid cluster in a closed box of vapour: result under test.
A box of fixed volume and temperature holds N atoms: n in a spherical
cluster, N-n as ideal-gas monomers. With Ns = monomers at bulk saturation,
R = 2*gamma*v/kT and u = R/r (r = radius), stationary clusters obey
    N - n = Ns*exp(u).
There are none below N_min = Ns*exp(u)*(1+u/3), u^4*exp(u) = 3*n_R/Ns,
n_R = 4*pi*R^3/(3v), and two above it: the smaller is a free-energy maximum,
the larger a local minimum. Two equal clusters stay unstable to exchange.
Units: nm, eV, K, s; free energies inside functions are in units of kT.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln, lambertw

# ---- inputs: rough typical values for liquid copper, round cell values
T = 1500.0            # K
gamma = 8.0           # eV/nm^2
v_atom = 0.0133       # nm^3
p_sat = 0.01          # Torr
edge = 2000.0         # nm
N = 5000              # copper atoms in the cell
kB = const.k / const.e
kT = kB * T
mass = 63.546 * const.atomic_mass
torr = const.torr


def saturated_number(box_edge, pressure=p_sat, temp=T):
    return pressure * torr * (box_edge * 1e-9)**3 / (const.k * temp)


Ns = saturated_number(edge)
R = 2 * gamma * v_atom / kT


def radius(n):
    return (3 * v_atom * n / (4 * np.pi))**(1 / 3)


def helmholtz(total, sat, *sizes):
    """Canonical free energy / kT, monomer factorial kept, any clusters."""
    vapour = total - sum(sizes)
    surface = sum(4 * np.pi * gamma * radius(n)**2 / kT for n in sizes)
    return gammaln(vapour + 1) - vapour * np.log(sat) + surface


def stationary(total, sat=Ns, length=R, extra=lambda n: 0 * n):
    """Sizes where the derived slope of the free energy vanishes."""
    def slope(n):
        return length / radius(n) - np.log((total - n) / sat) + extra(n)
    grid = np.geomspace(5, total - 1, 4000)
    s = slope(grid)
    hits = np.where(s[:-1] * s[1:] < 0)[0]
    return [brentq(slope, grid[i], grid[i + 1]) for i in hits]


def threshold(sat):
    n_R = 4 * np.pi * R**3 / (3 * v_atom)
    u = 4 * lambertw((3 * n_R / sat)**0.25 / 4).real
    return sat * np.exp(u) * (1 + u / 3), R / u


def scan(total, sat):
    """Maxima and minima of the free energy over all integer sizes."""
    f = helmholtz(total, sat, np.arange(0, total, dtype=float))
    d = np.diff(f)
    tops = np.where((d[:-1] > 0) & (d[1:] < 0))[0] + 1
    wells = np.where((d[:-1] < 0) & (d[1:] > 0))[0] + 1
    return tops, wells, f


# ---- stationary sizes against the scan of canonical weights
small, big = stationary(N)
tops, wells, f_scan = scan(N, Ns)
assert len(tops) == 1 and len(wells) == 1
assert abs(tops[0] - small) < 2 and abs(wells[0] - big) < 2

# ---- threshold law in three boxes, on both sides
for box in (1000.0, 2000.0, 4000.0):
    sat = saturated_number(box)
    n_min = threshold(sat)[0]
    low, high = scan(int(0.98 * n_min), sat), scan(int(1.02 * n_min), sat)
    assert len(low[0]) == 0 and len(low[1]) == 0
    assert len(high[0]) == 1 and len(high[1]) == 1
    assert high[0][0] < high[1][0]
N_min, r_merge = threshold(Ns)


# ---- curvature and free-energy difference
def curvature(n):
    return 1 / (N - n) - R / radius(n) / (3 * n)


def delta_f(n, total):
    u = R / radius(n)
    return (total - n) * u + 1.5 * n * u + n - total * np.log(total / Ns)


for n, h in ((small, 2.0), (big, 10.0)):
    second = (helmholtz(N, Ns, n + h) - 2 * helmholtz(N, Ns, n)
              + helmholtz(N, Ns, n - h)) / h**2
    assert abs(second / curvature(n) - 1) < 5e-3
    direct = helmholtz(N, Ns, n) - helmholtz(N, Ns)
    # the factorial adds half a logarithm to the large-number formula
    stirling = 0.5 * np.log((N - n) / N)
    assert abs(direct - delta_f(n, N) - stirling) < 0.01
assert curvature(small) < 0 < curvature(big)

# same large cluster with vapour pressure held fixed: a maximum
sizes = np.arange(1.0, 3 * big)
open_f = (4 * np.pi * gamma * radius(sizes)**2 / kT
          - sizes * np.log((N - big) / Ns))
assert abs(sizes[np.argmax(open_f)] - big) < 2
open_curv = -R / radius(big) / (3 * big)

# equal free energy of vapour and large cluster
N_equal = brentq(lambda t: delta_f(stationary(t)[1], t), 1.01 * N_min, N)
for factor, sign in ((0.98, 1), (1.02, -1)):
    _, w, f = scan(int(factor * N_equal), Ns)
    assert sign * (f[w[0]] - f[0]) > 0

# ---- fluctuation of the large cluster from explicit sums
n_all = np.arange(int(small), N, dtype=float)
weight = np.exp(-(f_scan[int(small):] - f_scan.min()))
weight /= weight.sum()
mean_n = (weight * n_all).sum()
sigma_sum = np.sqrt((weight * (n_all - mean_n)**2).sum())
sigma = 1 / np.sqrt(curvature(big))
assert abs(mean_n - big) < 3 and abs(sigma_sum / sigma - 1) < 0.02

# ---- growth dynamics, every arriving atom sticks
J_sat = p_sat * torr / np.sqrt(2 * np.pi * mass * const.k * T) * 1e-18
half_maxwell = quad(lambda x: x * np.exp(-x * x / 2), 0, np.inf)[0]
J_quad = (Ns / edge**3 * np.sqrt(const.k * T / mass) * 1e9
          * half_maxwell / np.sqrt(2 * np.pi))
assert abs(J_quad / J_sat - 1) < 1e-6


def evolve(start, t_end, held=None):
    """Integrate until t_end or until a cluster is down to 10 atoms."""
    def rate(t, n):
        vapour = N - n.sum() if held is None else held
        r = radius(n)
        return J_sat * 4 * np.pi * r**2 * (vapour / Ns - np.exp(R / r))

    def gone(t, n):
        return n.min() - 10
    gone.terminal = True
    sol = solve_ivp(rate, (0, t_end), np.atleast_1d(start).astype(float),
                    method="LSODA", rtol=1e-9, atol=1e-8, events=gone)
    assert sol.success
    return sol.t[-1], sol.y[:, -1]


for start in (0.9 * big, 1.1 * big, 1.05 * small):
    assert abs(evolve(start, 0.05)[1][0] - big) < 0.1
assert evolve(0.95 * small, 0.05)[1][0] < 11
assert evolve(0.9 * big, 0.5, held=N - big)[1][0] < 11
assert evolve(1.1 * big, 0.5, held=N - big)[1][0] > 2 * big
relax = (J_sat * 4 * np.pi * radius(big)**2
         * (N - big) * curvature(big) / Ns)
left = (evolve(big + 4, 1 / relax)[1][0] - big) / 4
assert abs(left * np.e - 1) < 0.01

# ---- two equal clusters: stationary, yet unstable to exchange
grid = np.linspace(10, N / 2, 2000)


def pair_balance(n):
    return 2 * n + Ns * np.exp(R / radius(n)) - N


pair = brentq(pair_balance, grid[np.argmin(pair_balance(grid))], N / 2)
h = 8.0


def pair_f(a, b):
    return helmholtz(N, Ns, pair + a * h, pair + b * h)


diag = (pair_f(1, 0) - 2 * pair_f(0, 0) + pair_f(-1, 0)) / h**2
cross = (pair_f(1, 1) - pair_f(1, -1) - pair_f(-1, 1)
         + pair_f(-1, -1)) / (4 * h**2)
modes = np.linalg.eigvalsh([[diag, cross], [cross, diag]])
exchange = -R / radius(pair) / (3 * pair)
common = exchange + 2 / (N - 2 * pair)
assert abs(modes[0] / exchange - 1) < 0.02
assert abs(modes[1] / common - 1) < 0.02 and modes[0] < 0 < modes[1]
t_coarse, ends = evolve([0.98 * pair, 1.02 * pair], 1.0)
assert ends[0] < 11
assert abs(evolve(ends[1], 0.05)[1][0] - big) < 0.1
pair_cost = kT * (pair_f(0, 0) - helmholtz(N, Ns, big))
assert pair_cost > 0

# ---- size of neglected effects (rough trial values)
tolman = 0.05         # nm, curvature length of the surface tension
angle = 140.0         # degrees, contact angle on the wall
E_ads = 1.0           # eV, binding of a copper atom to the wall
latent = 3.2          # eV per atom, heat of vaporization
p_argon = 100.0       # Torr
D_pair, d_pair, w_pair = 2.0, 0.22, 0.033   # copper pair: eV, nm, eV

roots_tolman = stationary(
    N, extra=lambda n: -R * tolman / radius(n)**2)
c = np.cos(np.radians(angle))
cap = (2 - 3 * c + c**3) / 4
assert abs(quad(lambda z: 0.75 * (1 - z * z), c, 1)[0] - cap) < 1e-10
roots_cap = stationary(
    N, extra=lambda n: R / radius(n / cap) - R / radius(n))
speed = np.sqrt(8 * const.k * T / (np.pi * mass)) * 1e9     # nm/s
stay = 1e-13 * np.exp(E_ads / kT)                           # s
wall_ratio = 6 * edge**2 * stay * speed / 4 / edge**3
roots_wall = stationary(N, sat=Ns * (1 + wall_ratio))
T_hot = T + 10
p_hot = p_sat * np.exp(latent / kB * (1 / T - 1 / T_hot))
roots_hot = stationary(N, sat=saturated_number(edge, p_hot, T_hot),
                       length=R * T / T_hot)
roots_free = stationary(N, extra=lambda n: -4 / n)
for roots in (roots_tolman, roots_cap, roots_wall, roots_hot, roots_free):
    assert len(roots) == 2

wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * T)
q_rot = const.k * T * mass * (d_pair * 1e-9)**2 / (2 * const.hbar**2)
q_vib = 1 / (1 - np.exp(-w_pair / kT))
pair_ratio = (N / (edge * 1e-9)**3 * wavelength**3 * 2**1.5 * q_rot
              * q_vib * np.exp(D_pair / kT) / 4)

J_argon = (p_argon * torr * 1e-18
           / np.sqrt(2 * np.pi * 39.95 * const.atomic_mass * const.k * T))
J_big = J_sat * (N - big) / Ns
slowing = J_big * (latent / kT)**2 / (2 * J_argon)
drive = 1e-3


def heat_balance(dT):
    evap = J_big * np.exp(latent / kB * (1 / T - 1 / (T + dT)))
    return latent * (J_big * (1 + drive) - evap) - 2 * kB * dT * J_argon


dT = brentq(heat_balance, 0, 5, xtol=1e-13)
net_flux = 2 * kB * dT * J_argon / latent
assert abs(J_big * drive / net_flux - 1 - slowing) < 1e-3


# ---- output
def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("temperature", T, "K")
show("thermal energy kT", kT, "eV")
show("surface tension (rough)", gamma, "eV/nm^2")
show("atomic volume (rough)", v_atom, "nm^3")
show("saturation pressure (rough)", p_sat, "Torr")
show("cell edge", edge, "nm")
show("copper atoms N", N)
show("saturated monomer number Ns", Ns)
show("initial supersaturation N/Ns", N / Ns)
show("capillary length R", R, "nm")
show("threshold N_min", N_min)
show("threshold supersaturation", N_min / Ns)
show("merging radius at threshold", r_merge, "nm")
show("N for equal free energy", N_equal)
show("supersaturation there", N_equal / Ns)
print("stationary clusters at N=2400:", len(stationary(2400)))
for name, n in (("small", small), ("large", big)):
    print(f"{name}: r = {radius(n):.3f} nm = {10*radius(n):.2f} angstrom")
    print(f"{name}: n = {n:.1f}, vapour atoms = {N-n:.1f}")
    print(f"{name}: vapour/saturation = {(N-n)/Ns:.3f}")
    print(f"{name}: F'' = {kT*curvature(n):.3e} eV per atom^2")
    print(f"{name}: F minus pure vapour = {kT*delta_f(n, N):.2f} eV")
show("barrier / kT", delta_f(small, N))
print(f"large, fixed pressure: F'' = {kT*open_curv:.3e} eV per atom^2")
show("number fluctuation, formula", sigma, "atoms")
show("number fluctuation, sum", sigma_sum, "atoms")
show("saturated flux", J_sat, "per nm^2 per s")
show("relaxation time", 1e3 / relax, "ms")
show("vapour crossing time of cell", 1e9 * edge / speed, "ns")
print(f"equal pair: n = {pair:.1f} each, r = {radius(pair):.3f} nm")
print(f"pair exchange F'' = {kT*modes[0]:.3e} eV per atom^2")
print(f"pair common F'' = {kT*modes[1]:.3e} eV per atom^2")
show("pair free energy above single", pair_cost, "eV")
show("coarsening time from 2% offset in atom number", 1e3 * t_coarse, "ms")
print("Neglected effects: small and large radius in nm")
for name, roots in (
        (f"curvature length {tolman} nm", roots_tolman),
        (f"wall droplet, angle {angle:.0f} deg", roots_cap),
        (f"wall adsorption {E_ads} eV", roots_wall),
        (f"10 K hotter, heat {latent} eV", roots_hot),
        ("free flight and rotation", roots_free)):
    scale = cap if roots is roots_cap else 1.0
    a, b = (radius(n / scale) for n in roots)
    print(f"  {name}: {a:.3f}, {b:.3f}")
show("wall atoms per vapour atom", wall_ratio)
show("copper pairs per monomer, initial", pair_ratio)
show("argon pressure", p_argon, "Torr")
show("slowing by heat release, argon cooling only, full accommodation", 100 * slowing, "%")
show("free droplet reaches wall in",
     1e9 * edge / (speed / np.sqrt(big)), "ns")
print("success")
```

Running it gives:

```
temperature: 1500 K
thermal energy kT: 0.1293 eV
surface tension (rough): 8 eV/nm^2
atomic volume (rough): 0.0133 nm^3
saturation pressure (rough): 0.01 Torr
cell edge: 2000 nm
copper atoms N: 5000
saturated monomer number Ns: 515
initial supersaturation N/Ns: 9.708
capillary length R: 1.646 nm
threshold N_min: 2517
threshold supersaturation: 4.887
merging radius at threshold: 1.327 nm
N for equal free energy: 3012
supersaturation there: 5.849
stationary clusters at N=2400: 0
small: r = 0.732 nm = 7.32 angstrom
small: n = 123.7, vapour atoms = 4876.3
small: vapour/saturation = 9.468
small: F'' = -7.564e-04 eV per atom^2
small: F minus pure vapour = 17.77 eV
large: r = 2.324 nm = 23.24 angstrom
large: n = 3954.2, vapour atoms = 1045.8
large: vapour/saturation = 2.031
large: F'' = 1.159e-04 eV per atom^2
large: F minus pure vapour = -319.11 eV
barrier / kT: 137.5
large, fixed pressure: F'' = -7.718e-06 eV per atom^2
number fluctuation, formula: 33.4 atoms
number fluctuation, sum: 33.4 atoms
saturated flux: 1.138e+04 per nm^2 per s
relaxation time: 0.7112 ms
vapour crossing time of cell: 2.829 ns
equal pair: n = 1859.7 each, r = 1.807 nm
pair exchange F'' = -2.110e-05 eV per atom^2
pair common F'' = 1.807e-04 eV per atom^2
pair free energy above single: 138.5 eV
coarsening time from 2% offset in atom number: 19.8 ms
Neglected effects: small and large radius in nm
  curvature length 0.05 nm: 0.677, 2.327
  wall droplet, angle 140 deg: 0.732, 2.356
  wall adsorption 1.0 eV: 0.773, 2.297
  10 K hotter, heat 3.2 eV: 0.784, 2.287
  free flight and rotation: 0.721, 2.324
wall atoms per vapour atom: 0.1214
copper pairs per monomer, initial: 0.008845
argon pressure: 100 Torr
slowing by heat release, argon cooling only, full accommodation: 4.934 %
free droplet reaches wall in: 177.9 ns
success
```
